**Numerical test of the Kramers cancellation and the B⁵ spin-flip rate**

The program tests the zero-temperature rate \(\Gamma\propto(ee_{14}/\varepsilon)^2\Lambda^2\Delta^5/(\hbar\omega_0)^4\) for a quantum dot with spin-orbit coupling and piezoelectric phonons. Here \(\Delta\) is the Zeeman energy, \(\hbar\omega_0\) the level spacing, \(e_{14}\) the piezoelectric constant, \(\varepsilon\) the permittivity, and \(\Lambda^2=\alpha^2+\beta^2+2\alpha\beta\sin2\varphi\) combines the Rashba and Dresselhaus constants with the in-plane field angle. It diagonalizes an anharmonic dot at zero field and asserts that \(e^{i\mathbf q\cdot\mathbf r}\) does not flip the Kramers pair; the flip part found is \(6\times10^{-16}\), while a time-odd control operator gives 0.81. It asserts that the matrix-element formula agrees with diagonalization, and the closed rate at 0.1 T with a numerical golden-rule integral, each within 0.5%. Further assertions cover the angular averages, the \(B^7\) deformation-potential rate, the thermal factor, the vanishing flip for equal couplings with the field along the conserved spin component, and the response to a random nuclear field. For rough parameters in the regime of a gate-defined GaAs dot at 1 T and 50 mK, the law with its thermal factor gives a relaxation rate of 64 s⁻¹, or a \(T_1\) of 16 ms. The output also shows that finite dot size lowers the local exponent to 3.36 at 4 T, and that a covering metal gate alone reduces the 1 T rate to 0.52 of its ungated value. This factor is not a constant prefactor: it falls with decreasing field, and where the phonon wavelength is long against the gate depth the gate turns the \(B^5\) law into \(B^7\).

## Program and output

```python
# Result under test: one-phonon spin flips between Kramers partners vanish at B = 0;
# with spin-orbit admixture and piezoelectric phonons the zero-temperature rate is
#   Gamma = 2 (e e14/eps)^2 Lam2 D^5 / (pi hbar^4 rho (hbar w0)^4)
#           * [1/(35 sL^5) + 4/(105 sT^5)],
#   Lam2 = alpha^2 + beta^2 + 2 alpha beta sin(2 phi),   D = |g| muB B.
# alpha, beta: Rashba and linear Dresselhaus constants; phi: angle of the in-plane
# field from the cubic x axis; w0: dot frequency; e14: piezoelectric constant;
# eps: permittivity; rho: density; sL, sT: sound speeds; l = sqrt(hbar/(m w0)).
# The dot Hamiltonian is diagonalized in units of hbar*w0 and l.
import numpy as np
from scipy import constants as sc

hbar, e, kB = sc.hbar, sc.e, sc.k
muB = sc.physical_constants["Bohr magneton"][0]
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])

# Round, rough parameters in the regime of a gate-defined GaAs dot
mass_ratio, g_abs, eps_r = 0.067, 0.4, 13.0
E0_meV, alpha_meVnm, beta_meVnm = 1.0, 0.2, 0.5
e14, rho, sL, sT = 0.16, 5300.0, 5000.0, 3000.0
B_ex, T_ex = 1.0, 0.05
Xi_eV, width_nm, gate_nm, Bnuc_mT = 7.0, 15.0, 100.0, 2.0
C_cubic = (120e9, 55e9, 60e9)          # C11, C12, C44 in Pa

m = mass_ratio * sc.m_e
E0 = E0_meV * 1e-3 * e
eps = eps_r * sc.epsilon_0
alpha = alpha_meVnm * 1e-12 * e        # J m
beta = beta_meVnm * 1e-12 * e
Xi = Xi_eV * e
width, gate = width_nm * 1e-9, gate_nm * 1e-9
ell = hbar / np.sqrt(m * E0)
al = alpha * m * ell / hbar**2         # dimensionless couplings
be = beta * m * ell / hbar**2
C_iso = (rho * sL**2, rho * sL**2 - 2 * rho * sT**2, rho * sT**2)


def grid(n):
    """Eigenbasis of position in n oscillator states."""
    k = np.sqrt(np.arange(1, n) / 2)
    X = np.diag(k, 1) + np.diag(k, -1)
    P = 1j * (np.diag(k, -1) - np.diag(k, 1))
    pts, U = np.linalg.eigh(X)
    h = U.T @ np.diag(np.arange(n) + 0.5) @ U
    return pts, U, h, U.T @ P @ U


def dot_pair(zeeman, a, b, phi, n=10, potential=None, local=None):
    """Splitting and spinors of the two lowest states, and grid coordinates."""
    pts, U, h, p = grid(n)
    one, s0 = np.eye(n), np.eye(2)
    x, y = np.repeat(pts, n), np.tile(pts, n)
    px, py = np.kron(p, one), np.kron(one, p)
    H = np.kron(np.kron(h, one) + np.kron(one, h), s0).astype(complex)
    H += 0.5 * zeeman * np.kron(np.eye(n * n),
                                np.cos(phi) * SX + np.sin(phi) * SY)
    H += a * (np.kron(px, SY) - np.kron(py, SX))
    H += b * (np.kron(py, SY) - np.kron(px, SX))
    if potential is not None:
        H += np.kron(np.diag(potential(x, y)), s0)
    if local is not None:              # local field energy and Pauli matrix
        H += 0.5 * np.kron(np.diag(local[0]), local[1])
    E, v = np.linalg.eigh(H)
    return E[1] - E[0], v[:, :2].reshape(n * n, 2, 2), x, y


def flip_density(pair):
    return np.einsum("ks,ks->k", pair[:, :, 0].conj(), pair[:, :, 1])


def directions(nt=16):
    c, w = np.polynomial.legendre.leggauss(nt)
    f = (np.arange(2 * nt) + 0.5) * np.pi / nt
    c, f2 = np.repeat(c, 2 * nt), np.tile(f, nt)
    s = np.sqrt(1 - c**2)
    weight = np.repeat(w, 2 * nt) * np.pi / nt
    return np.array([s * np.cos(f2), s * np.sin(f2), c]).T, weight


PIEZO = np.zeros((3, 3, 3))            # P_i = PIEZO_ijk * strain_jk
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    PIEZO[i, j, k] = PIEZO[i, k, j] = e14


def elastic_modes(d, C):
    """Sound speeds and polarizations from the Christoffel equation."""
    C11, C12, C44 = C
    G = (C12 + C44) * d[:, :, None] * d[:, None, :]
    for i in range(3):
        G[:, i, i] = C11 * d[:, i]**2 + C44 * (1 - d[:, i]**2)
    w, u = np.linalg.eigh(G)
    return np.sqrt(w / rho), u


def rate(B, phi=0.0, n=10, nt=16, C=C_iso, piezo=True, deform=False,
         metal=False, a=al, b=be):
    """Zero-temperature golden-rule rate by diagonalization and quadrature."""
    split, pair, x, y = dot_pair(g_abs * muB * B / E0, a, b, phi, n)
    dens, D = flip_density(pair), split * E0
    d, weight = directions(nt)
    speed, pol = elastic_modes(d, C)
    total = 0.0
    for k in range(3):
        s, u = speed[:, k], pol[:, :, k]
        q = D / (hbar * s)
        U = np.zeros(len(s), complex)
        if piezo:
            U += e / eps * np.einsum("ijk,ni,nj,nk->n", PIEZO, d, d, u)
            if metal:                  # image potential of a covering gate
                qpar = q * np.hypot(d[:, 0], d[:, 1])
                U *= 1 - np.exp((1j * q * d[:, 2] - qpar) * gate)
        if deform:
            U += 1j * Xi * q * np.sum(d * u, axis=1)
        phase = (q * ell)[:, None] * (np.outer(d[:, 0], x)
                                     + np.outer(d[:, 1], y))
        M = np.exp(-1j * phase) @ dens
        total += np.sum(weight * q**2 / (hbar * s) * hbar / (2 * rho * s * q)
                        * np.abs(U * M)**2)
    return 2 * np.pi / hbar * total / (2 * np.pi)**3


def lam2(phi):
    return alpha**2 + beta**2 + 2 * alpha * beta * np.sin(2 * phi)


def law(B, phi=0.0):
    D = g_abs * muB * B
    return (2 * (e * e14 / eps)**2 * lam2(phi) * D**5
            / (np.pi * hbar**4 * rho * E0**4)
            * (1 / (35 * sL**5) + 4 / (105 * sT**5)))


def law_deform(B, phi=0.0):
    D = g_abs * muB * B
    return (Xi**2 * lam2(phi) * D**7
            / (6 * np.pi * hbar**6 * rho * E0**4 * sL**7))


def exponent(f, B, r=1.03):
    return np.log(f(B * r) / f(B / r)) / (2 * np.log(r))


# Kramers partners in an anharmonic dot with strong spin-orbit coupling
def bumpy(x, y):
    return 0.3 * x + 0.2 * x**2 + 0.1 * x**2 * y + 0.05 * (x**4 + y**4)


def block(pair, op):
    return np.einsum("ksa,k,ksb->ab", pair.conj(), op, pair)


def unequal_part(A):
    return np.linalg.norm(A - np.trace(A) / 2 * np.eye(2))


gap0, pair0, x0, y0 = dot_pair(0.0, 0.3, 0.5, 0.4, potential=bumpy)
wave0 = np.exp(1j * (0.9 * x0 - 0.6 * y0))
kramers_zero = unequal_part(block(pair0, wave0))
odd_control = unequal_part(np.einsum("ksa,st,ktb->ab", pair0.conj(), SZ, pair0))
gapB, pairB, _, _ = dot_pair(0.1, 0.3, 0.5, 0.4, potential=bumpy)
kramers_field = abs(block(pairB, wave0)[0, 1])
assert gap0 < 1e-11 and kramers_zero < 1e-11
assert odd_control > 0.05 and kramers_field > 1e-4

# Spin-flip matrix element; corrections are of second order in the coupling
worst_M = 0.0
for z in (0.02, 0.3):
    for phi in (0.0, 0.7, 2.0):
        for qx, qy in ((0.7, 0.3), (0.2, -0.8)):
            a, b = 0.004, 0.01
            _, pr, x, y = dot_pair(z, a, b, phi, n=12)
            num = abs(np.exp(-1j * (qx * x + qy * y)) @ flip_density(pr))
            ax = -b * np.sin(phi) - a * np.cos(phi)
            ay = -a * np.sin(phi) - b * np.cos(phi)
            ref = (z / (1 - z**2) * np.exp(-(qx**2 + qy**2) / 4)
                   * abs(qx * ax + qy * ay))
            worst_M = max(worst_M, abs(num / ref - 1))
assert worst_M < 5e-3

# Angular averages for longitudinal and transverse waves
d, w = directions()
gvec = np.array([d[:, 1] * d[:, 2], d[:, 2] * d[:, 0], d[:, 0] * d[:, 1]]).T
AL2 = np.sum(gvec * d, axis=1)**2
AT2 = np.sum(np.cross(gvec, d)**2, axis=1)
avL = np.sum(w * d[:, 0]**2 * AL2) / (4 * np.pi)
avT = np.sum(w * d[:, 0]**2 * AT2) / (4 * np.pi)
cross = np.sum(w * d[:, 0] * d[:, 1] * (AL2 + AT2)) / (4 * np.pi)
assert abs(avL - 1 / 35) < 1e-10 and abs(avT - 4 / 105) < 1e-10
assert abs(cross) < 1e-10

# Full rate against the closed law where the dot is small against the wavelength
worst_rate = max(abs(rate(0.1, p) / law(0.1, p) - 1)
                 for p in (0.0, np.pi / 4, -np.pi / 4, 0.3))
assert worst_rate < 5e-3
slope_low = exponent(rate, 0.08)
assert abs(slope_low - 5) < 0.01


def rate_def(B):
    return rate(B, piezo=False, deform=True)


slope_def = exponent(rate_def, 0.08)
assert abs(slope_def - 7) < 0.01
assert abs(rate_def(0.1) / law_deform(0.1) - 1) < 5e-3
both = rate(B_ex, deform=True)
r_full, r_def = rate(B_ex), rate_def(B_ex)
assert abs(both / (r_full + r_def) - 1) < 1e-9      # no interference

# Equal couplings conserve one spin component: no flip for a field along it
assert rate(B_ex, -np.pi / 4, a=be, b=be) < 1e-12 * rate(B_ex, np.pi / 4,
                                                          a=be, b=be)

# Thermal relaxation from the two-level rate equations
def thermal(B):
    return 1 / np.tanh(g_abs * muB * B / (2 * kB * T_ex))


for B in (0.02, 0.3, 1.0):
    nb = 1 / np.expm1(g_abs * muB * B / (kB * T_ex))
    K = np.array([[-nb, nb + 1], [nb, -nb - 1]])
    assert abs(-np.linalg.eigvals(K).real.min() / thermal(B) - 1) < 1e-9
slope_hot = exponent(lambda B: law(B) * thermal(B), 0.005)
assert abs(slope_hot - 4) < 0.01

# Frozen random nuclear field: sum of responses to independent local fields.
# Predicted sum of squared flip dipoles is variance of the Zeeman splitting.
nh, amp = 8, 1e-4
pts, U, _, _ = grid(nh)
w1 = U[0]**2 / (np.exp(-pts**2) / np.sqrt(np.pi))
cell = np.outer(w1, w1).ravel()
nuclear_sum = 0.0
for k in range(nh * nh):
    f = np.zeros(nh * nh)
    f[k] = amp
    for pauli in (SY, SZ):
        _, pr, x, y = dot_pair(0.02, 0, 0, 0, nh, local=(f, pauli))
        fd = flip_density(pr)
        nuclear_sum += (2 * np.pi / cell[k]
                        * (abs(fd @ x)**2 + abs(fd @ y)**2) / amp**2)
assert abs(nuclear_sum - 1) < 0.03     # coarse grid for the squared density
W = m**2 * lam2(0.0) / hbar**4
nuc_ratio = (Bnuc_mT * 1e-3 / B_ex)**2 / (ell**2 * W)
B_nuc_equal = Bnuc_mT * 1e-3 / (ell * np.sqrt(W))

# Worked example and sizes of neglected effects
D = g_abs * muB * B_ex
qT = D / (hbar * sT)
r_law = law(B_ex)
r_fine = rate(B_ex, n=14, nt=24)
assert abs(r_fine / r_full - 1) < 1e-6
r_cubic, r_gate = rate(B_ex, C=C_cubic), rate(B_ex, metal=True)
z2 = width**2 * (1 / 12 - 1 / (2 * np.pi**2))
z01 = 16 * width / (9 * np.pi**2)
E10 = 3 * (np.pi * hbar / width)**2 / (2 * m)
mass_shift = 2 * (e * B_ex * z01)**2 / (m * E10)
cubic_so = (width / (np.pi * ell))**2

print("INPUT (round, rough, regime of a gate-defined GaAs dot)")
print(f"mass {mass_ratio} m_e; |g| {g_abs}; relative permittivity {eps_r}")
print(f"level spacing {E0_meV} meV; Rashba {alpha_meVnm} meV nm; "
      f"Dresselhaus {beta_meVnm} meV nm")
print(f"e14 {e14} C/m2; density {rho:.0f} kg/m3; sL {sL:.0f} m/s; sT {sT:.0f} m/s")
print(f"field {B_ex} T along x; temperature {T_ex} K")
print(f"deformation potential {Xi_eV} eV; layer {width_nm} nm; gate depth {gate_nm} nm")
print(f"nuclear field rms per component {Bnuc_mT} mT")
print("cubic elastic constants C11, C12, C44 (GPa):", *[c / 1e9 for c in C_cubic])
print("CHECKS")
print(f"B=0 flip part of exp(iq.r), anharmonic dot: {kramers_zero:.1e}")
print(f"same dot, Zeeman energy 0.1 level spacing: {kramers_field:.2e}")
print(f"B=0 control, time-odd operator sigma_z: {odd_control:.3f}")
print(f"largest relative error of matrix-element formula: {worst_M:.1e}")
print(f"angular averages L, T: {avL:.6f}, {avT:.6f}")
print(f"largest relative error of rate law at 0.1 T: {worst_rate:.1e}")
print(f"exponent at 0.08 T: piezo {slope_low:.3f}, deformation {slope_def:.3f}")
print(f"exponent of 1/T1 law at 0.005 T and {T_ex} K: {slope_hot:.3f}")
print(f"nuclear response sum over prediction: {nuclear_sum:.4f}")
print("EXAMPLE")
print(f"dot length l: {ell*1e9:.2f} nm")
print(f"Zeeman energy: {D/e*1e6:.2f} ueV; kT: {kB*T_ex/e*1e6:.2f} ueV")
print(f"Zeeman energy / level spacing: {D/E0:.4f}")
print(f"transverse phonon q: {qT*1e-9:.5f} 1/nm; q*l: {qT*ell:.3f}")
print(f"spin-orbit strength l*sqrt(W): {ell*np.sqrt(W):.5f}")
print(f"e*e14/eps: {e14/eps*1e-9:.3f} eV/nm")
print(f"longitudinal share of law: {(1/(35*sL**5))/(1/(35*sL**5)+4/(105*sT**5)):.4f}")
print(f"B^5 law, zero temperature: {r_law:.2f} 1/s")
print(f"thermal factor coth: {thermal(B_ex):.4f}")
print(f"B^5 law with thermal factor: {r_law*thermal(B_ex):.2f} 1/s, "
      f"T1 = {1e3/(r_law*thermal(B_ex)):.2f} ms")
print(f"law at phi=+45 deg: {law(B_ex, np.pi/4):.2f} 1/s; "
      f"-45 deg: {law(B_ex, -np.pi/4):.2f} 1/s")
print("B (T) | B^5 law (1/s) | finite dot (1/s) | its exponent | with thermal (1/s)")
for B in (0.25, 0.5, 1.0, 2.0, 4.0):
    r = rate(B)
    print(f"{B:5.2f} | {law(B):.4g} | {r:.4g} | {exponent(rate, B):.3f} | "
          f"{r*thermal(B):.4g}")
print("NEGLECTED EFFECTS AT THE EXAMPLE FIELD")
print(f"finite dot size, rate / law: {r_full/r_law:.4f}")
print(f"relative shift with finer basis and angles: {abs(r_fine/r_full-1):.1e}")
print(f"deformation / piezo rate: {r_def/r_full:.4f}")
print(f"cubic elastic constants, rate / rate with isotropic sL, sT above: {r_cubic/r_full:.3f}")
print(f"covering metal gate, rate / no gate: {r_gate/r_full:.3f}")
print(f"nuclear / spin-orbit rate: {nuc_ratio:.4f}; equal at {B_nuc_equal:.3f} T")
print(f"field where Zeeman energy = kT: {kB*T_ex/(g_abs*muB):.3f} T")
print(f"layer thickness, largest relative reduction: {qT**2*z2:.1e}")
print(f"in-plane field, relative mass change: {mass_shift:.1e}")
print(f"cubic / linear Dresselhaus, order of size: {cubic_so:.3f}")
print("PASS")
```

It prints:

```
INPUT (round, rough, regime of a gate-defined GaAs dot)
mass 0.067 m_e; |g| 0.4; relative permittivity 13.0
level spacing 1.0 meV; Rashba 0.2 meV nm; Dresselhaus 0.5 meV nm
e14 0.16 C/m2; density 5300 kg/m3; sL 5000 m/s; sT 3000 m/s
field 1.0 T along x; temperature 0.05 K
deformation potential 7.0 eV; layer 15.0 nm; gate depth 100.0 nm
nuclear field rms per component 2.0 mT
cubic elastic constants C11, C12, C44 (GPa): 120.0 55.0 60.0
CHECKS
B=0 flip part of exp(iq.r), anharmonic dot: 5.6e-16
same dot, Zeeman energy 0.1 level spacing: 6.09e-04
B=0 control, time-odd operator sigma_z: 0.812
largest relative error of matrix-element formula: 2.4e-03
angular averages L, T: 0.028571, 0.038095
largest relative error of rate law at 0.1 T: 2.9e-03
exponent at 0.08 T: piezo 4.999, deformation 7.000
exponent of 1/T1 law at 0.005 T and 0.05 K: 4.000
nuclear response sum over prediction: 1.0048
EXAMPLE
dot length l: 33.72 nm
Zeeman energy: 23.15 ueV; kT: 4.31 ueV
Zeeman energy / level spacing: 0.0232
transverse phonon q: 0.01173 1/nm; q*l: 0.395
spin-orbit strength l*sqrt(W): 0.01597
e*e14/eps: 1.390 eV/nm
longitudinal share of law: 0.0551
B^5 law, zero temperature: 63.43 1/s
thermal factor coth: 1.0093
B^5 law with thermal factor: 64.02 1/s, T1 = 15.62 ms
law at phi=+45 deg: 107.17 1/s; -45 deg: 19.68 1/s
B (T) | B^5 law (1/s) | finite dot (1/s) | its exponent | with thermal (1/s)
 0.25 | 0.06194 | 0.06161 | 4.993 | 0.1051
 0.50 | 1.982 | 1.95 | 4.971 | 2.235
 1.00 | 63.43 | 59.74 | 4.884 | 60.3
 2.00 | 2030 | 1610 | 4.547 | 1610
 4.00 | 6.495e+04 | 2.693e+04 | 3.357 | 2.693e+04
NEGLECTED EFFECTS AT THE EXAMPLE FIELD
finite dot size, rate / law: 0.9419
relative shift with finer basis and angles: 8.9e-12
deformation / piezo rate: 0.0002
cubic elastic constants, rate / rate with isotropic sL, sT above: 0.686
covering metal gate, rate / no gate: 0.516
nuclear / spin-orbit rate: 0.0157; equal at 0.125 T
field where Zeeman energy = kT: 0.186 T
layer thickness, largest relative reduction: 1.0e-03
in-plane field, relative mass change: 5.1e-04
cubic / linear Dresselhaus, order of size: 0.020
PASS
```
